# Secondary dendrite arm spacing from coarsening in a mushy zone

## Statement

A mushy zone contains dendrite side arms of unequal thickness in contact with solute-rich liquid. Solute diffuses through the liquid from thick arms to thin ones, and the thin arms dissolve. Under premises P1 to P7 below, the arm spacing $\lambda_2$ obeys the rate law

$$\frac{d(\lambda_2^3)}{dt}=\beta^3A(t),\qquad A(t)=\frac{\Gamma D}{|m|(1-k)\,C_l(t)}, \tag{1}$$

with $\lambda_2=0$ at $t=0$ and

$$\beta=\left(\frac{32}{\ln 2-\tfrac12}\right)^{1/3}, \tag{2}$$

which is 5.5 to two figures.

**Solidification with a linear rise of composition.** If $C_l$ rises linearly in time from $C_0$ to $C_m$ during the time $t_f$, the spacing at the end is

$$\lambda_2=\beta\,(Mt_f)^{1/3},\qquad M=\frac{\Gamma D\,\ln(C_m/C_0)}{|m|(1-k)(C_m-C_0)}. \tag{3}$$

**Isothermal hold.** If the zone is first cooled in this way for a time $t_c$, until $C_l=C_h$, and is then held at constant temperature for a time $t_h$, the spacing is

$$\lambda_2^3=\beta^3\left(Mt_c+A_ht_h\right),\qquad A_h=\frac{\Gamma D}{|m|(1-k)C_h}, \tag{4}$$

where $M$ is evaluated with $C_m=C_h$.

## Symbols and conventions

- $C$ is the mass fraction of solute in the liquid. The densities of solid and liquid are taken as equal and constant.
- $C_l$ is the liquid composition in equilibrium with a flat interface at the current temperature.
- $m<0$ is the slope of the liquidus, in kelvin per unit mass fraction. The formulas contain its magnitude $|m|$.
- $k$ is the partition coefficient, the ratio of the solute mass fraction in the solid to that in the liquid at the interface, with $0<k<1$.
- $D$ is the diffusion coefficient of solute in the liquid.
- $\Gamma$ is the Gibbs–Thomson coefficient, the interfacial energy divided by the entropy of fusion per unit volume. Its unit is K m.
- Curvature is the sum of the two principal curvatures and is positive where the solid is convex. A cylinder of radius $r$ has curvature $1/r$.
- $T_0$ is the melting temperature of the pure solvent.

The quantities $A$ and $M$ have the unit m³/s, so $Mt_f$ is a volume and its cube root is a length.

## Premises

**P1. Shape.** The side arms are parallel circular cylinders whose neighbouring axes lie a distance $\lambda$ apart. Thick and thin arms alternate. A thick arm has the fixed radius $R=\lambda/4$, and a thin arm starts at $t=0$ with radius $r_0=R/2=\lambda/8$.

**P2. Local equilibrium.** Each interface is in local equilibrium, the liquidus is a straight line, and the interfacial energy is isotropic.

**P3. Temperature.** Neighbouring arms have the same temperature $T$, which may change with time.

**P4. Transport.** The liquid is at rest. The solute flux between two arms is quasi-steady and equals that of a linear profile over the length $d=\lambda/2$, which is the gap between two arms of radius $\lambda/4$ with axes $\lambda$ apart. The same flux density enters every part of the thin arm's surface.

**P5. Solute balance.** Dissolving solid has the composition $kC_l$, and the liquid that replaces it is assigned the composition $C_l$. Freezing caused by a fall of temperature is left out of the radii.

**P6. Constants.** $\Gamma$, $D$, $|m|$ and $k$ do not change during the process.

**P7. Definition of the spacing.** Arrays of every spacing $\lambda>0$ are present at $t=0$, all with the proportions of P1. The spacing $\lambda_2(t)$ is that of the array whose thin arms vanish at the time $t$.

## Proof

### Step 1. Liquid composition at a curved arm

By P2, the Gibbs–Thomson relation for an interface of curvature $\kappa$ reads

$$T=T_0-|m|C-\Gamma\kappa .$$

Solving for the composition gives

$$C=\frac{T_0-T-\Gamma\kappa}{|m|}.$$

For a flat interface, $\kappa=0$ and

$$C_l=\frac{T_0-T}{|m|}. \tag{5}$$

The thick arm has $\kappa=1/R$ and the thin arm has $\kappa=1/r$. Since both have the same temperature by P3, subtraction removes $T_0-T$:

$$C_R-C_r=\frac{\Gamma}{|m|}\left(\frac1r-\frac1R\right). \tag{6}$$

For $r<R$ the right side is positive. The liquid at the thick arm is therefore richer in solute, and solute diffuses towards the thin arm.

### Step 2. Flux between the arms

By P4, Fick's first law with a linear profile over the length $d$ gives the flux density towards the thin arm. Divided by the common density of the phases, it is

$$J=D\,\frac{C_R-C_r}{d}=\frac{\Gamma D}{|m|\,d}\left(\frac1r-\frac1R\right). \tag{7}$$

In this form $J$ has the unit of a velocity.

### Step 3. Rate of dissolution

Let the thin arm's radius change by $dr<0$ in the time $dt$. Per unit area of its surface, a volume $-dr$ of solid turns into liquid. By P5 the solid supplies the solute amount $kC_l(-dr)$, while the new liquid contains $C_l(-dr)$. The difference must arrive by diffusion:

$$(1-k)\,C_l\,(-dr)=J\,dt .$$

Inserting (7) and the definition of $A$ in (1) gives

$$\frac{dr}{dt}=-\frac{A(t)}{d}\left(\frac1r-\frac1R\right). \tag{8}$$

The rate is negative for $r<R$, so an arm that starts thinner than its neighbours continues to shrink.

The replacement of $C_r$ by $C_l$ in the balance can be measured by a length. From Step 1,

$$\frac{C_l-C_r}{C_l}=\frac{r_c}{r},\qquad r_c=\frac{\Gamma}{|m|C_l}. \tag{9}$$

The relative difference is small as long as $r$ is much larger than $r_c$.

### Step 4. Condition for a thin arm to vanish

Equation (8) contains time through $A(t)$ alone. It is therefore convenient to define the coarsening exposure

$$S(t)=\int_0^tA(t')\,dt' . \tag{10}$$

Since $dS=A\,dt$, separation of the variables in (8) gives

$$dS=-d\,\frac{r}{1-r/R}\,dr ,$$

where the factor $d$ on the right is the diffusion length of P4. With $u=r/R$, the factor $r\,dr$ becomes $R^2u\,du$. The required integral follows from

$$\frac{u}{1-u}=-1+\frac1{1-u},$$

and is

$$g(x)=\int_0^x\frac{u}{1-u}\,du=-x-\ln(1-x),\qquad 0<x<1. \tag{11}$$

Integration from the initial ratio $x=r_0/R$ to the current ratio $r/R$ yields

$$S(t)=d\,R^2\left[g(x)-g(r/R)\right]. \tag{12}$$

The thin arm vanishes when $r=0$. Because $g(0)=0$, the exposure needed is

$$S=d\,R^2\,g(x). \tag{13}$$

Equation (12) also shows how the dissolution is distributed in time. For $x=1/2$, the radius has fallen to half its initial value when $r/R=1/4$. By then the fraction $1-g(1/4)/g(1/2)$ of the full exposure has been used, which is 80.5 percent. The second half of the radius disappears in the remainder.

### Step 5. From dissolution to a spacing

P1 and P4 fix $d=\lambda/2$, $R=\lambda/4$ and $x=1/2$. Equation (13) becomes

$$S=\frac{\lambda}{2}\cdot\frac{\lambda^2}{16}\,g\!\left(\tfrac12\right)=\frac{\lambda^3}{32}\left(\ln2-\tfrac12\right)=\frac{\lambda^3}{\beta^3}. \tag{14}$$

The required exposure increases with $\lambda$, and $S(t)$ increases with time because $A>0$. At any time $t>0$ there is thus one spacing that satisfies (14). Finer arrays have already lost their thin arms, and coarser arrays still have them. P7 assigns this threshold to the mushy zone:

$$\lambda_2^3(t)=\beta^3S(t). \tag{15}$$

Differentiation with respect to time gives $d(\lambda_2^3)/dt=\beta^3A(t)$, which is the rate law (1). The initial value $\lambda_2(0)=0$ follows from $S(0)=0$.

The cube has a simple origin. The curvature difference scales as $1/\lambda$ and the concentration gradient therefore as $1/\lambda^2$. The radius to be dissolved scales as $\lambda$, so the time required at a given $A$ scales as $\lambda^3$.

### Step 6. Linear rise of the liquid composition

Let

$$C_l(t)=C_0+(C_m-C_0)\frac{t}{t_f},\qquad 0\le t\le t_f,\quad C_m>C_0 .$$

By (5), this corresponds to a temperature that falls linearly with time. Since $dC_l/dt=(C_m-C_0)/t_f$, the variable of integration in (10) can be changed from time to composition:

$$S(t)=\frac{\Gamma D}{|m|(1-k)}\,\frac{t_f}{C_m-C_0}\int_{C_0}^{C_l(t)}\frac{dC}{C}
=\frac{\Gamma D\,t_f}{|m|(1-k)(C_m-C_0)}\ln\frac{C_l(t)}{C_0}. \tag{16}$$

At $t=t_f$ the logarithm is $\ln(C_m/C_0)$, and $S(t_f)=Mt_f$ with $M$ as in (3). Insertion into (15) and a cube root prove (3).

The quantity $M$ is the time average of $A$. Since $1/C_l$ lies between $1/C_m$ and $1/C_0$ throughout the process,

$$\frac{\Gamma D}{|m|(1-k)C_m}<M<\frac{\Gamma D}{|m|(1-k)C_0}. \tag{17}$$

### Step 7. Isothermal hold

At constant temperature, (5) makes $C_l$ constant. The exposure gained during a hold at $C_l=C_h$ is then $A_ht_h$. Exposures add because (10) is an integral over time, so cooling for $t_c$ followed by a hold for $t_h$ gives $S=Mt_c+A_ht_h$. With (15), this proves (4).

The same result follows for a hold alone as a limit of (3). Put $y=C_m/C_0$, so that

$$M=\frac{\Gamma D}{|m|(1-k)C_0}\,\frac{\ln y}{y-1}.$$

As $y\to1$, the last factor tends to 1 and $M$ tends to $A$ at the composition $C_0$. The proof is complete.

## Consequences

### Growth during the hold

Let $\lambda_c$ be the spacing when the hold begins. Equation (4) can be written

$$\lambda_2^3=\lambda_c^3+\beta^3A_ht_h. \tag{18}$$

The cube of the spacing increases linearly with hold time. When the second term is much larger than the first, the spacing approaches the law $\lambda_2=\beta(A_ht_h)^{1/3}$, and an eightfold hold time then doubles it.

### Form without the liquidus slope

Equation (5) gives $|m|C_l=T_0-T$. For a hold at the temperature $T_h$,

$$A_h=\frac{\Gamma D}{(1-k)(T_0-T_h)}. \tag{19}$$

At given $\Gamma$, $D$ and $k$, a hold closer to $T_0$ therefore coarsens the arms faster. The reason lies in the solute balance: a liquid with less solute needs less diffusion to dissolve a given volume of solid.

### Dependence of the prefactor on the geometry

The exponent 1/3 and the combination $\Gamma D/[|m|(1-k)C_l]$ do not depend on the proportions chosen in P1, provided that all lengths scale with $\lambda$. The prefactor does. If the initial ratio $x=r_0/R$ is left free while $R=\lambda/4$ and $d=\lambda/2$ are kept, (13) gives

$$\beta^3=\frac{32}{g(x)}. \tag{20}$$

The derivative $g'(x)=x/(1-x)$ is positive, so $\beta$ falls as the initial radii become more alike.

The diffusion length can also be chosen differently. The distance between the two surfaces, measured along the line that joins the axes at right angles, is

$$\lambda-R-r=\frac{\lambda}{4}(3-u),\qquad u=\frac rR .$$

If this variable distance replaces $d$ in (8), the exposure needed is

$$S=\frac{\lambda}{4}R^2\int_0^x\frac{(3-u)\,u}{1-u}\,du .$$

The integrand splits as

$$\frac{(3-u)\,u}{1-u}=\frac{2u}{1-u}+u ,$$

so the integral equals $2g(x)+x^2/2$. With $R=\lambda/4$ the new prefactor $\beta'$ satisfies

$$\beta'^3=\frac{32}{g(x)+x^2/4}. \tag{21}$$

The extra term in the denominator is positive, hence $\beta'<\beta$ at every $x$. The longer diffusion path slows the dissolution.

| Initial ratio $x$ | $\beta$, fixed length $\lambda/2$ | $\beta'$, surface distance |
|---|---|---|
| 1/4 | 9.47 | 8.44 |
| 1/2 | 5.49 | 5.00 |
| 3/4 | 3.69 | 3.45 |

The value of $\beta$ in (2) thus belongs to the closure $x=1/2$, $d=\lambda/2$. Another closure changes the spacing by the ratio of the prefactors and leaves its dependence on time and alloy parameters intact.

## Numerical illustration: an isothermally held mushy zone

Consider a model alloy of the tin–bismuth kind, with tin-rich solid arms and bismuth as the solute. Its parameters are assumed:

- Gibbs–Thomson coefficient $\Gamma$ = 10⁻⁷ K m
- diffusion coefficient in the liquid $D$ = 10⁻⁹ m²/s
- liquidus slope of magnitude $|m|$ = 160 K per unit mass fraction
- partition coefficient $k$ = 0.3

The tin-rich phase is assumed to be the one solid phase present throughout. The zone is cooled for $t_c$ = 300 s, during which the bismuth mass fraction of the liquid rises linearly from $C_0$ = 0.2 to $C_h$ = 0.4. The temperature is then held constant for $t_h$ = 3600 s. By (5), the hold lies 64.0 K below the melting temperature of the pure solvent in the model.

**Cooling.** Equation (3), with $C_m=C_h$ and $t_f=t_c$, gives $M$ = 3.09 × 10⁻¹⁸ m³/s. The spacing at the start of the hold is

$\lambda_c=\beta(Mt_c)^{1/3}$ = 53.6 µm.

**Hold.** The constant coefficient is $A_h$ = 2.23 × 10⁻¹⁸ m³/s. Equation (4) gives the final spacing

$\lambda_2=\beta(Mt_c+A_ht_h)^{1/3}$ = 114 µm.

The hold more than doubles the spacing. Cooling contributes 10.4 percent of the final $\lambda_2^3$, in accordance with the additivity of exposures.

**Check of the solute balance.** At the hold composition, (9) gives $r_c$ = 1.56 nm. The thin arms of the array with the final spacing start with the radius $\lambda_2/8$ = 14.3 µm. By (12), the fraction of their total exposure spent at radii below $10\,r_c$ is $g(10\,r_c/R)/g(1/2)$ = 7.8 × 10⁻⁷, where $R=\lambda_2/4$. The replacement of $C_r$ by $C_l$ thus changes the balance by more than one tenth during this small fraction alone. For the model alloy and the stated thermal history, the arm spacing after the hold is 114 µm.